# Why ion injection limits itself at a blocking cathode

Suppose that a copper anode injects ions into a dielectric, and that the field at the anode is taken to remain at its starting value, voltage over thickness. The injection rate then never falls, and the stored ion charge grows in proportion to time. For the 100 nm oxide film treated below, the starting ion current is $1.6\times10^{-11}$ A/cm². Carried on for $10^6$ s, it would store 16 µC/cm². The film accepts less than a tenth of that, because the stored ions remove the field that draws new ions in. An extrapolation from the first hours is therefore wrong in the amount of charge. It also misses where the field goes: away from the anode and towards the cathode.

## The model

A uniform dielectric of permittivity $\varepsilon$ fills the space between a copper anode at $x=0$ and a cathode at $x=L$. A source holds the internal potential drop $V$ fixed. Fields $F$ are positive when they point from anode to cathode. Each ion carries a charge $q>0$.

The cathode is *blocking*: ions are neither neutralized nor removed there. Let them be stopped at distance $d$ from the cathode by an ion-tight layer of the same dielectric. They form a sheet of $N$ ions per unit area, uniform along the film, and there is no other charge inside. The formulas hold in SI units with $\varepsilon=\kappa\varepsilon_0$, and in atomic units with $\varepsilon=\kappa/4\pi$, where $\kappa$ is the relative permittivity.

The field is constant on either side of the sheet. Call it $F_a$ on the anode side and $F_c$ on the cathode side. Gauss's law for a flat box around the sheet gives

$$\varepsilon F_c-\varepsilon F_a=qN .$$

The two regions share the voltage:

$$F_a(L-d)+F_c\,d=V .$$

Insert $F_c=F_a+qN/\varepsilon$. The terms in $F_a$ add up to $F_aL$, so that

$$F_a=\frac1L\left(V-\frac{qNd}{\varepsilon}\right),\qquad
F_c=\frac VL+\frac{qN}{\varepsilon}\left(1-\frac dL\right).$$

The anode field vanishes at

$$N^*=\frac{\varepsilon V}{qd}.$$

The whole voltage then lies between sheet and cathode, and $F_c=V/d$. The thickness $L$ has dropped out, since a region without field takes up no voltage, however thick it is.

If the ion-tight layer has its own permittivity $\varepsilon_b$, the condition $F_a=0$ leaves $\varepsilon_bF_c=qN$ and $F_cd=V$. Hence $N^*=\varepsilon_bV/(qd)$: the permittivity that counts is that of the material between sheet and cathode.

## Where the anode charge goes

The field at a metal surface is the surface charge divided by $\varepsilon$. The anode starts with charge $\varepsilon V/L$ per area, and its field can vanish only if this charge is used up.

An ion that enters the dielectric takes charge $q$ from the anode. The circuit returns part of it. To see how much, look at the cathode, whose charge per area is $-\varepsilon F_c$. From the formula for $F_c$, this changes by $-qN(1-d/L)$ as the sheet builds up. No ion reaches the cathode, so the change must have come through the wire, and the source has moved the opposite charge, $+qN(1-d/L)$, to the anode. The balance at the anode is

$$\frac{\varepsilon V}{L}-qN+qN\left(1-\frac dL\right)=\frac{\varepsilon V}{L}-\frac{qNd}{L}.$$

Each ion thus costs the anode a net charge $qd/L$. Dividing the starting charge by this cost gives $N^*$ again. An ion sheet close to the cathode is almost fully paid for by the circuit, and many ions are needed to exhaust the anode.

The fixed voltage matters here. If the plates are charged to $V$ and then disconnected, nothing is returned, each ion costs the full $q$, and the anode field vanishes at $N=\varepsilon V/(qL)$, whatever the value of $d$.

## Ions that are not in one plane

Ions on their way across also act on the anode. For an ion density $n(x)$, Gauss's law gives

$$F(x)=F_a+\frac q\varepsilon\int_0^x n(x')\,dx'.$$

Integrate over the film. In the double integral, an ion at $x'$ contributes to the field at all $x$ from $x'$ to $L$, a length $L-x'$. Therefore

$$V=F_aL+\frac q\varepsilon\int_0^L n(x')(L-x')\,dx'
=F_aL+\frac{qN\bar d}{\varepsilon},$$

where $N$ is now the total number of ions per area and $\bar d$ their mean distance from the cathode. The sheet formula survives with $d$ replaced by $\bar d$. An ion in flight is farther from the cathode than one in the sheet, and so it lowers the anode field more.

## The feedback in time

Let the anode maintain an ion density $n_0$ just inside the dielectric, and let the ions have mobility $\mu$. If drift dominates and few ions are in flight, the injected flux is $\mu n_0F_a$, and

$$\frac{dN}{dt}=\mu n_0F_a=\frac{\mu n_0V}{L}\left(1-\frac N{N^*}\right).$$

With $N=0$ at the start, the solution is

$$N=N^*\left(1-e^{-t/\tau}\right),\qquad
\tau=\frac{N^*L}{\mu n_0V}=\frac{\varepsilon L}{q\mu n_0d}.$$

The source density and the mobility set the time, while the limit in this sheet model contains neither. The linear rate law is not essential to the limit. Any injection law that is positive for $F_a>0$ and zero at $F_a=0$ tends to the same $N^*$, because $F_a$ falls as $N$ grows. The approach can be extremely slow if the rate drops steeply at low field.

## A film of silicon dioxide

Take Cu⁺ in SiO₂ with $L=100$ nm, $d=25$ nm, $V=10$ V and a temperature of 525 K. The relative permittivity 3.9 and the mobility $10^{-15}$ cm²/Vs are rough values; the source density $n_0=10^{17}$ cm⁻³ is a model parameter. With $\varepsilon=3.9\times8.854\times10^{-14}$ F/cm,

$$N^*=\frac{3.453\times10^{-13}\times10}{1.602\times10^{-19}\times2.5\times10^{-6}}\ \text{cm}^{-2}
=8.62\times10^{12}\ \text{cm}^{-2},$$

or $8.62\times10^{-4}$ Å⁻². The charge is 1.38 µC/cm². The anode field starts at 1 MV/cm, and the cathode field at cancellation is $10\ \text{V}/25\ \text{nm}=4$ MV/cm. Since $d/L=0.25$, each ion costs the anode a quarter of its charge. The time constant is $\tau=8.6\times10^4$ s, about one day.

The sheet model leaves out diffusion and the ions in flight. Both are contained in the flux

$$J=\mu nF-D\frac{dn}{dx},\qquad D=\mu V_T,\qquad V_T=\frac{k_BT}{q}=0.0452\ \text{V},$$

taken together with $\partial n/\partial t=-\partial J/\partial x$ and Gauss's law. I solved these equations on a one-dimensional grid with implicit time steps, with $n=n_0$ at the anode and $J=0$ at the ion-tight plane. In the table, $J$ is the flux at the anode and $J_0=\mu n_0V/L$. With half as many time steps, $N/N^*$ shifts by up to 0.0023. While the film fills, the third decimal is uncertain in all three computed columns, by about 0.002.

| $t$ (s) | $N/N^*$ | $F_a$ (MV/cm) | $J/J_0$ |
|---|---|---|---|
| $10^4$ | 0.100 | 0.783 | 0.786 |
| $10^5$ | 0.610 | 0.278 | 0.285 |
| $3\times10^5$ | 0.890 | 0.018 | 0.045 |
| $10^6$ | 0.974 | −0.053 | 0.001 |
| $10^7$ | 0.977 | −0.056 | 0.000 |

The first row shows the weight of the ions in flight: a tenth of $N^*$ has already taken more than a fifth of the anode field. An estimate explains this. Density $n_0$ over the 75 nm open to the ions makes $7.5\times10^{11}$ cm⁻², at a mean distance of 62.5 nm from the cathode. The fraction of the anode field removed is

$$\frac{N\bar d}{N^*d}=\frac{7.5\times10^{11}\times62.5}{8.62\times10^{12}\times25}=0.22 .$$

For the same reason filling lags behind the exponential law, which gives $N/N^*=0.69$ at $10^5$ s instead of 0.61. When the source is made a hundred times more dilute, at otherwise equal parameters, the flight charge becomes small. After one time constant, now a hundred times longer, the computed filling is 0.626 once the time steps are made small (0.624 with coarse steps), against $1-e^{-1}=0.632$.

The anode field passes through zero at about $3.5\times10^5$ s. At that moment $N/N^*=0.912$ and $\bar d=27.4$ nm, and the product $0.912\times27.4$ nm is 25 nm, as the centroid formula demands. Injection has not quite ended, because ions still diffuse inwards. The third row shows the same: drift alone would give $J/J_0=0.018$, and the rest of the 0.045 is diffusion.

Two changes to this calculation separate the causes. If the ions are removed on reaching the plane, with all else held fixed, the flux settles at 0.81 of $J_0$. It is reduced by the ions in flight but does not stop, since no sheet can grow. If instead the plane is moved to $d=50$ nm, again with all else fixed, the final $N$ falls to 0.508 of its former value, close to the half expected from $1/d$.

## The state in which injection has stopped

The final state is thermal equilibrium: drift and diffusion cancel at every point. Setting $J=0$, with $F=-d\phi/dx$, gives

$$\frac1n\frac{dn}{dx}=\frac F{V_T}=-\frac1{V_T}\frac{d\phi}{dx},
\qquad\text{so}\qquad n\propto e^{-\phi/V_T}.$$

Let $x_m$ be the place where $F=0$. There $\phi$ has its maximum $\phi_m$ and $n$ its minimum $n_m$. With $\psi=(\phi_m-\phi)/V_T$, Poisson's equation $\phi''=-qn/\varepsilon$ becomes

$$\psi''=2g^2e^{\psi},\qquad g^2=\frac{qn_m}{2\varepsilon V_T}.$$

Multiply by $\psi'$ and integrate from $x_m$, where $\psi=\psi'=0$:

$$\psi'^2=4g^2(e^\psi-1).$$

Now put $e^\psi=\sec^2\theta$, which means $\psi=-2\ln\cos\theta$ and $\psi'=2\theta'\tan\theta$. Since $e^\psi-1=\tan^2\theta$, what remains is $\theta'=g$. The solution is

$$n=n_m\sec^2[g(x-x_m)],\qquad F=V_T\psi'=2V_Tg\tan[g(x-x_m)].$$

Eliminating the angle with $\sec^2-\tan^2=1$ gives a relation between density and field:

$$n-n_m=\frac{\varepsilon F^2}{2qV_T}.$$

Let $F_p$ and $n_p$ be the field and density at the ion-tight plane. The layer behind it is free of charge, so the potential at the plane is $F_pd$. The potential at the anode is $V$, and the Boltzmann factor between the two places gives

$$F_pd=V-V_T\ln\frac{n_p}{n_0}.$$

This equation and $n(0)=n_0$ fix $g$ and $x_m$; the root has to be found numerically. The result is $F_p=3.85$ MV/cm and $n_p=3.5\times10^{20}$ cm⁻³. The logarithm is $\ln3530=8.17$, and the voltage lost to it is $8.17\times0.0452=0.37$ V.

The ions between $x_m$ and the plane number $\varepsilon F_p/q$, which is $3.85/4=0.963$ of $N^*$. Those between the anode and $x_m$ number $\varepsilon|F_a|/q$. With $F_a=-0.057$ MV/cm from the same solution, that is another 0.014. The sum is 0.977, the last value of $N/N^*$ in the table.

The small reverse field holds back the ions that diffuse in from the source. Its size is limited by the relation above, applied at the anode: $F_a^2=2qV_T(n_0-n_m)/\varepsilon$, which is less than $2qV_Tn_0/\varepsilon$, so $|F_a|$ stays below 0.065 MV/cm here. Its sign depends on the source. At a strong pile the angle $g(x-x_m)$ is close to $\pi/2$. The minimum lies inside the film when $g_0(L-d)$ exceeds about $\pi/2$, where $g_0$ is $g$ with $n_m$ replaced by $n_0$. Here $g_0(L-d)=5.4$. A much more dilute source leaves a forward field at the anode, balanced by back diffusion.

Close to the plane, at distance $z$ from it, the cosine is nearly $g(z+b)$ with $b=2V_T/F_p$, and hence

$$n\simeq\frac{n_p}{(1+z/b)^2}.$$

In this continuum description, half of the piled ions lie within $b=0.235$ nm of the plane. That is less than the spacing of the SiO₂ units, about 0.36 nm, so the profile should not be taken literally on this scale. Compared with $d=25$ nm, the pile is still a sheet.

## Why the distance must be finite

The formula for $N^*$ grows without bound as $d\to0$. Blocking alone therefore does not provide a useful limit: ions lying on the cathode are fully screened by it and leave the anode field at $V/L$.

Finite site density restores a limit in principle. Let the ions fill all sites, of density $n_s$, in a layer of width $w$ on the cathode. Then $N=n_sw$ and $\bar d=w/2$, and cancellation requires

$$\frac{n_sw^2}{2}=\frac{\varepsilon V}{q},\qquad w=\sqrt{\frac{2\varepsilon V}{qn_s}},\qquad F_c=\frac{qn_sw}{\varepsilon}=\frac{2V}{w}.$$

One ion per SiO₂ unit, at a rough density of 2.2 g/cm³, means $n_s=2.2\times10^{22}$ cm⁻³. This gives $w=0.44$ nm and a cathode field of 450 MV/cm. An electron barrier of about 3 eV at the cathode would then be less than 0.1 nm thick. It would hardly hold electrons back, and the ions could not be expected to stay charged. For thicker oxide layers, a rough breakdown field is 10 MV/cm. For the film to be intact at cancellation, $V/d$ must stay below the breakdown field, so at 10 V the distance $d$ must exceed about 10 nm. This is a necessary condition within the planar model, not a guarantee of lifetime.

## Beside a real film

Fields near 1 MV/cm and temperatures of a few hundred degrees Celsius are used in bias-temperature stress of copper on oxide. The mobility depends strongly on temperature and on the oxide, so the time scale may be wrong by orders of magnitude. The assumption most easily broken is the ion-tight layer. In plain oxide the ions can go on to the cathode. If they collect there without being neutralized, then $d\approx0$ and they no longer lower the anode field. Only the ions in flight do, by about a fifth here, so injection continues past $N^*$. The field at the cathode surface grows with $N$ and passes 10 MV/cm at about $2.3N^*$. It is then confined to about 0.1 nm next to the metal, where a breakdown field measured on whole films is no criterion. The model does not tell how such a film fails, but it offers no self-limitation near $N^*$.

The voltage $V$ is the internal one. A contact potential of 0.5 V between the electrodes, if ignored, shifts $N^*$ by 5 %.

The mean-field pile also ignores that ions avoid one another. Their mean spacing is 3.4 nm, far more than $b$. For an estimate, give each ion a neutralizing disc of radius $R=1/\sqrt{\pi N^*}=1.92$ nm, and measure energies in $u=q^2/(4\pi\varepsilon_0\kappa R)=0.19$ eV. The attraction between ion and disc is $-2u$. The disc's own energy follows by adding rings: the potential at the rim of a disc of radius $r$ is proportional to the sum of chords, $\int_{-\pi/2}^{\pi/2}2r\cos\theta\,d\theta=4r$, and integrating over rings gives $8u/3\pi$. The energy per area varies as $N^{3/2}$, so adding one ion changes it by $\tfrac32(8/3\pi-2)u=-0.33$ eV. A hexagonal lattice of ions has $-1.106u$ per ion instead of the disc's $-1.151u$, and gives $-0.32$ eV. These are zero-temperature values; at 525 K, where $u$ is only about $4k_BT$, thermal motion weakens the shift. The shift favours the pile and offsets much of the thermal term of 0.37 V. The 2 % deficit from $N^*$ is thus a mean-field result, and its sign in a real film is open.

Electrons may leak in from the cathode. Their current follows from the tunnelling probability $P(E)$, weighted with the thermal supply and integrated over the energy $E$ relative to the Fermi level:

$$J_e=\frac{4\pi em_ek_BT}{h^3}\int P(E)\ln\left(1+e^{-E/k_BT}\right)dE .$$

I took $P$ from the WKB approximation, with a barrier of 3.2 eV lowered by the image force, an optical permittivity of 2.1 and a tunnelling mass of $0.42m_e$, all rough. At 4 MV/cm this gives about $2\times10^{-15}$ A/cm². At that constant field the charge passed in $10^6$ s would be about 0.1 % of the sheet charge. The cathode field of the film rises from 1 MV/cm and ends near 3.85 MV/cm, where the current is about $7\times10^{-16}$ A/cm². Followed along this rise, the charge passed is about 0.03 %. The estimate depends steeply on the barrier: at 2.9 eV the current is several hundred times larger, and over the same time the charge passed is about a fifth of the sheet charge along the rising field, or about equal to it at a constant 4 MV/cm. Whether electrons disturb the limit therefore depends on the cathode and its interface. Leakage through defects, left out here, would add to the current.
